Dear colleague,

You want to know how the staggered susceptibility of V₃Se₄ varies with temperature when the compound is treated as a weak itinerant antiferromagnet. The self-consistent renormalisation (SCR) theory of Moriya and Kawabata reduces this question to one equation for one number. I derive that equation for ferromagnets and antiferromagnets together, because they differ in a single exponent z. I then take the limits and solve the antiferromagnetic case for a model of your compound.

1. PREMISES AND CONVENTIONS

(a) The magnetic atoms form a lattice of N sites with volume v₀ per site. The local order parameter m_j is a dimensionless vector with three components. In a ferromagnet it is the moment itself. In an antiferromagnet with ordering vector Q it is the moment multiplied by exp(iQ·R_j). I assume that 2Q is a reciprocal lattice vector, so this factor is +1 or −1 and m_j² is the squared moment in both cases.

(b) The local energy per site is ½ r₀ m² + ¼ b m⁴ with b > 0. A conjugate field h contributes −h·m. The quantities r₀, b and h are energies.

(c) The paramagnetic state is isotropic. The wave vector q is measured from 0 in the ferromagnet and from Q in the antiferromagnet. The static susceptibility of each component is

χ_q = 1/(r + c q²),

where r is the renormalised value of r₀, to be found, and c > 0 is constant.

(d) The Brillouin zone is replaced by a sphere of equal volume, with radius q_B given by q_B³ = 6π²/v₀. I write x = q/q_B, D = c q_B² and y = r/D. Then

χ_q = 1/[D(y + x²)].

At the ordering vector χ = 1/(Dy), so y is the inverse susceptibility in units of D.

(e) Each mode is overdamped. With ε = ħω,

χ(q,ε) = χ_q/(1 − iε/Γ_q), Im χ = χ_q εΓ_q/(ε² + Γ_q²).

The width Γ_q is the restoring coefficient 1/χ_q times a kinetic coefficient. That coefficient is proportional to q in the ferromagnet and constant in the antiferromagnet. Hence

Γ_q = 2π k_B T₀ x^(z−2) (y + x²), (1)

with z = 3 for the ferromagnet and z = 2 for the antiferromagnet. This defines the temperature T₀. The reduced temperature is t = T/T₀.

2. FEEDBACK OF THE FLUCTUATIONS

The quartic energy exerts the force b m² m_z on the component m_z, apart from the sign. SCR replaces it by a linear force k m_z. The coefficient k follows from multiplying both forms by m_z and averaging over Gaussian fluctuations:

k = b ⟨m² m_z²⟩/⟨m_z²⟩.

Let σ² be the variance of one component, so that ⟨m²⟩ = 3σ². The Gaussian averages are ⟨m_z⁴⟩ = 3σ⁴ and ⟨m_x² m_z²⟩ = ⟨m_y² m_z²⟩ = σ⁴. Their sum is 5σ⁴, so k = 5bσ² = (5/3) b⟨m²⟩. Therefore

r = r₀ + (5/3) b ⟨m²⟩. (2)

The average ⟨m²⟩ depends on r through χ_q and Γ_q, and this makes the theory self-consistent.

3. THE FLUCTUATION AMPLITUDE

The fluctuation-dissipation theorem gives, for one mode and one component,

⟨|m_q|²⟩ = (1/π) ∫₀^∞ dε coth(ε/2k_BT) Im χ(q,ε).

I split coth(ε/2k_BT) = 1 + 2n(ε), where n(ε) = 1/[exp(ε/k_BT) − 1].

Zero-point part. The term 1 needs a cutoff ε_c, which I take as fixed. It gives

(χ_qΓ_q/2π) ln(1 + ε_c²/Γ_q²).

By (d) and (1), the product χ_qΓ_q = 2πk_BT₀ x^(z−2)/D does not contain y, while Γ_q grows with y. The zero-point contribution Z(y) to ⟨m²⟩ therefore falls as y grows. I take as a further premise that y stays small enough to replace Z(y) by its tangent at y = 0, namely Z₀ − Z₁y with Z₁ > 0.

Thermal part. I take k_BT ≪ ε_c and extend the integral to infinity. Put ε = 2πk_BT s and Γ_q = 2πk_BT u, so that

u = x^(z−2) (y + x²)/t. (3)

The thermal part of one mode becomes

(2/π) χ_qΓ_q ∫₀^∞ s ds/[(s² + u²)(e^(2πs) − 1)].

Binet's second formula, valid for u > 0, reads

ln Γ(u) = (u − ½) ln u − u + ½ ln 2π + 2∫₀^∞ arctan(s/u) ds/(e^(2πs) − 1),

where Γ(u) is the gamma function. Differentiation with respect to u gives the digamma function ψ(u):

ψ(u) = ln u − 1/(2u) − 2∫₀^∞ s ds/[(s² + u²)(e^(2πs) − 1)].

Define

φ(u) = ln u − 1/(2u) − ψ(u) = 2∫₀^∞ s ds/[(s² + u²)(e^(2πs) − 1)]. (4)

The thermal part of one mode is then (1/π)χ_qΓ_q φ(u) = (2k_BT₀/D) x^(z−2) φ(u).

Sum over modes. The average (1/N)Σ_q becomes 3∫₀¹x²dx in the sphere of premise (d). Three components contribute equally, so

⟨m²⟩_thermal = 3 · 3 · (2k_BT₀/D) ∫₀¹ x^z φ(u) dx = (18k_BT₀/D) A(y,t),

A(y,t) = ∫₀¹ x^z [ln u − 1/(2u) − ψ(u)] dx. (5)

The power of x is thus 3 in the ferromagnet and 2 in the antiferromagnet. The extra factor x in the ferromagnet comes from its kinetic coefficient.

4. THE SCR EQUATION

Insert both parts into (2) and divide by D:

y = r₀/D + (5b/3D)(Z₀ − Z₁y) + (30 b k_BT₀/D²) A(y,t).

Collecting the terms in y on the left and dividing by g = 1 + 5bZ₁/(3D) gives

y = y₀ + y₁ A(y,t), (6)

y₀ = [r₀/D + 5bZ₀/(3D)]/g, y₁ = 30 b k_BT₀/(D²g).

Equations (3), (5) and (6) are the SCR equation in digamma form. Since b and g are positive, y₁ > 0.

5. TWO BOUNDS ON φ

The integral in (4) shows that φ is positive and decreases with u. Replacing s² + u² by the smaller u² and using ∫₀^∞ s ds/(e^(2πs) − 1) = 1/24 gives

φ(u) < 1/(12u²).

The ratio of the two sides tends to 1 as u → ∞. Replacing e^(2πs) − 1 by the smaller 2πs gives φ(u) < 1/(2u), which keeps the integrand of A finite at y = 0.

6. AT THE CRITICAL POINT, y = 0

Now u = x^z/t. Substitute v = x^z/t, so that x^z = tv and dx = (t^(1/z)/z) v^(1/z−1) dv:

A(0,t) = (t^(1+1/z)/z) ∫₀^(1/t) v^(1/z) φ(v) dv.

For t → 0 the upper limit goes to infinity, and the integral tends to a constant C_z. Insert (4) and exchange the order of integration, which is allowed because the integrand is positive. With α = 1/z the two integrals needed are

∫₀^∞ v^α dv/(s² + v²) = π s^(α−1)/[2cos(πα/2)],

∫₀^∞ s^α ds/(e^(2πs) − 1) = Γ(1+α) ζ(1+α)/(2π)^(1+α),

where ζ is the Riemann zeta function. Together they give

C_z = π Γ(1+1/z) ζ(1+1/z)/[cos(π/2z) (2π)^(1+1/z)].

The values are C₃ = 1.006 and C₂ = 0.6531. To leading order in t,

ferromagnet: A(0,t) = C₃ t^(4/3)/3,
antiferromagnet: A(0,t) = C₂ t^(3/2)/2.

The bound φ < 1/(12v²) also controls the part of the integral beyond v = 1/t. Dropping the finite limit overestimates A(0,t) by less than t²/[12(z−1)], and by an amount that approaches this value as t → 0.

7. LOW TEMPERATURE ON THE PARAMAGNETIC SIDE, y₀ > 0

Since A ≥ 0, the solution obeys y ≥ y₀. By the first bound on φ, the integrand of A/t² is then at most x^(4−z)/[12(y₀ + x²)²]. This function is integrable and does not depend on t. For every x > 0 we have u → ∞ as t → 0, and y → y₀, so the integrand tends to this same function. By dominated convergence,

A/t² → (1/12) ∫₀¹ x^(4−z) dx/(y₀ + x²)².

The elementary integrals are

z = 3: 1/[2y₀(1 + y₀)],
z = 2: arctan(1/√y₀)/(2√y₀) − 1/[2(1 + y₀)].

If y₀ is then made small, they tend to 1/(2y₀) and π/(4√y₀). Hence

ferromagnet: A = t²/(24y₀),
antiferromagnet: A = πt²/(48√y₀).

The order of limits is first t → 0, then y₀ → 0.

Because χ = 1/(Dy), the relative change of χ from its value at T = 0 is −(y − y₀)/y₀ = −y₁A/y₀ to leading order. Define the enhancement S = Dχ(T=0) = 1/y₀. Then

ferromagnet: δχ/χ = −(y₁/24) S² (T/T₀)²,
antiferromagnet: δχ/χ = −(πy₁/48) S^(3/2) (T/T₀)².

Both fall as T², but the power of the enhancement differs. In the second line χ and S refer to the ordering vector Q.

8. THE ORDERED SIDE, y₀ < 0

Coming from high temperature, the staggered susceptibility diverges where y reaches 0. Equation (6) then fixes the Néel temperature T_N through t_N = T_N/T₀:

y₀ = −y₁ A(0,t_N). (7)

For t > t_N equation (6) has one positive solution, for the following reason. At fixed y, raising t lowers u and so raises φ and A. At fixed t, raising y raises u and lowers A. The function y − y₀ − y₁A(y,t) therefore increases with y. At y = 0 it equals y₁[A(0,t_N) − A(0,t)], which is negative. For large y it is positive, so it crosses zero once.

9. ILLUSTRATION FOR V₃Se₄

I represent V₃Se₄ by the antiferromagnetic model above, with z = 2 and u = (y + x²)/t. Its three parameters are assumed: T₀ = 500 K, T_N = 20 K and y₁ = 1. The results below belong to this model. The question is the state of the staggered fluctuations at T = 60 K.

Step 1. The reduced temperatures are t_N = 0.0400 and t = 0.120.

Step 2. Numerical integration of (5) at y = 0 and t = t_N gives A(0,t_N) = 0.00248. Equation (7) then gives y₀ = −0.00248.

Step 3. At t the equation to solve is

y = y₀ + y₁ ∫₀¹ x² [ln u − 1/(2u) − ψ(u)] dx, u = (y + x²)/t.

Its positive root is y = 0.00492, at which A = 0.00740.

Step 4. The root fixes three quantities.

The staggered susceptibility is χ_Q = 1/(Dy) = 203/D.

Since χ_q is proportional to 1/(y + x²), the correlation length is ξ = 1/(q_B√y) = 14.3/q_B.

By (1) with z = 2 and x = 0, the energy width at the ordering vector is Γ_Q = 2πk_BT₀y = 1.33 meV.